# Elastic Energy of a Rigid Spherical Dopant in an Infinite Matrix: a program that tests the result

```python
# Result under test: a rigid sphere of radius r + d in a cavity of radius r
# in an infinite isotropic matrix of shear modulus G stores the elastic
# energy E = 8 pi G r d^2 for small d/r, whatever the bulk modulus K.
# Symbols: r cavity radius, d outward displacement of the cavity wall,
# G shear modulus, K bulk modulus, R distance from the centre.
# Working units: nm, eV and eV/nm^3; moduli are entered in GPa.
import numpy as np
import sympy as sp
from scipy import constants as const

PI = np.pi
EV = const.e
GPA = 1e9 * 1e-27 / EV          # one GPa expressed in eV/nm^3


def strain_and_derivatives(stretch, measure):
    """Strain as a function of stretch, with first and second derivative."""
    one = np.ones_like(stretch)
    if measure == "linear":
        return stretch - 1, one, 0 * one
    if measure == "log":
        return np.log(stretch), 1 / stretch, -1 / stretch**2
    return (stretch**2 - 1) / 2, stretch, one      # Green strain


def relaxed_energy(edges, shear, bulk, wall, misfit=0.0, measure="linear"):
    """Minimise the radial elastic energy over all nodal displacements.

    The innermost node is held at displacement wall; the outer surface is
    free. Returns the energy stored in each spherical shell element.
    """
    n = len(edges) - 1
    index = np.arange(n)
    width = np.diff(edges)
    middle = (edges[1:] + edges[:-1]) / 2
    volume = 4 * PI / 3 * np.diff(edges**3)
    slope = np.zeros((n, n + 1))
    hoop = np.zeros((n, n + 1))
    slope[index, index] = -1 / width
    slope[index, index + 1] = 1 / width
    hoop[index, index] = 0.5 / middle
    hoop[index, index + 1] = 0.5 / middle
    lame = bulk - 2 * shear / 3
    u = np.zeros(n + 1)
    u[0] = wall

    def state(kind):
        er, fr, gr = strain_and_derivatives(1 + slope @ u, kind)
        et, ft, gt = strain_and_derivatives(1 + hoop @ u, kind)
        er, et = er - misfit, et - misfit
        trace = er + 2 * et
        sr = 2 * shear * er + lame * trace
        st = 2 * (2 * shear * et + lame * trace)
        force_r, force_t = volume * sr * fr, volume * st * ft
        gradient = slope.T @ force_r + hoop.T @ force_t
        scale = np.max(np.abs(slope).T @ np.abs(force_r)
                       + np.abs(hoop).T @ np.abs(force_t))
        rr = volume * ((2 * shear + lame) * fr**2 + sr * gr)
        rt = volume * 2 * lame * fr * ft
        tt = volume * (4 * (shear + lame) * ft**2 + st * gt)
        energy = volume * (shear * (er**2 + 2 * et**2) + lame / 2 * trace**2)
        return energy, gradient, scale, rr, rt, tt

    stages = [("linear", 2)]
    if measure != "linear":
        stages.append((measure, 8))
    for kind, repeats in stages:
        for _ in range(repeats):
            _, gradient, _, rr, rt, tt = state(kind)
            hessian = (slope.T @ (rr[:, None] * slope + rt[:, None] * hoop)
                       + hoop.T @ (rt[:, None] * slope + tt[:, None] * hoop))
            u[1:] -= np.linalg.solve(hessian[1:, 1:], gradient[1:])
    energy, gradient, scale = state(measure)[:3]
    assert np.max(np.abs(gradient[1:])) < 1e-7 * scale
    return energy


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Example inputs: rough values for an yttrium-like dopant in hafnia.
G_gpa, K_gpa, K_dopant_gpa = 90.0, 200.0, 150.0
G, K, K_dopant = G_gpa * GPA, K_gpa * GPA, K_dopant_gpa * GPA
r, d = 0.21, 0.02
E = 8 * PI * G * r * d**2
pressure = 4 * G * d / r

# Cartesian check of force balance, zero dilatation and energy density.
x, y, z, rs, ds, Gs, Ks, s = sp.symbols("x y z r d G K s", positive=True)
X = (x, y, z)
dist = sp.sqrt(x**2 + y**2 + z**2)
field = [ds * rs**2 * c / dist**3 for c in X]
eps = [[(sp.diff(field[i], X[j]) + sp.diff(field[j], X[i])) / 2
        for j in range(3)] for i in range(3)]
dilatation = sp.simplify(sum(eps[i][i] for i in range(3)))
assert dilatation == 0
for i in range(3):
    balance = sum(2 * Gs * sp.diff(eps[i][j], X[j]) for j in range(3))
    balance += (Ks - 2 * Gs / 3) * sp.diff(dilatation, X[i])
    assert sp.simplify(balance) == 0
density = Gs * sum(eps[i][j]**2 for i in range(3) for j in range(3))
assert sp.simplify(density - 6 * Gs * ds**2 * rs**4 / dist**6) == 0
on_axis = sp.simplify(density.subs({x: s, y: s, z: s}))
on_axis = on_axis.subs(s, s / sp.sqrt(3))
total = sp.integrate(sp.simplify(4 * sp.pi * s**2 * on_axis), (s, rs, sp.oo))
assert sp.simplify(total - 8 * sp.pi * Gs * rs * ds**2) == 0

# Direct minimisation; mesh error is second order, below 1e-4.
edges = np.geomspace(r, 60 * r, 501)
shells = relaxed_energy(edges, G, K, d)
E_min = shells.sum()
assert close(E_min, E, 1e-3)
E_other_K = relaxed_energy(edges, G, 3 * K, d).sum()
assert close(E_other_K, E, 1e-3)
E_up = relaxed_energy(edges, G, K, 1.01 * d).sum()
E_down = relaxed_energy(edges, G, K, 0.99 * d).sum()
p_min = (E_up - E_down) / (0.02 * d) / (4 * PI * r**2)
assert close(p_min, pressure, 1e-3)
r_half = 2**(1 / 3) * r
cumulative = np.concatenate([[0], np.cumsum(shells)]) / E_min
for radius in (r_half, 2 * r):
    stored = np.interp(radius, edges, cumulative)
    assert close(stored, 1 - (r / radius)**3, 2e-3)
fraction_2r = 1 - (r / (2 * r))**3

# Compressible dopant: a misfitting elastic ball inside the same matrix.
inside = 20
full = np.concatenate([np.linspace(0, r, inside + 1), edges[1:]])
is_ball = np.arange(len(full) - 1) < inside
soft_factor = 3 * K_dopant / (3 * K_dopant + 4 * G)
for ball_shear in (0.5 * G, 1.5 * G):
    E_soft = relaxed_energy(full, np.where(is_ball, ball_shear, G),
                            np.where(is_ball, K_dopant, K), 0.0,
                            np.where(is_ball, d / r, 0.0)).sum()
    assert close(E_soft, soft_factor * E, 1e-3)


def free_surface_factor(outer):
    ratio = (r / outer)**3
    return (1 - ratio) / (1 + 4 * G * ratio / (3 * K))


# Finite concentration and finite film thickness.
site_density, doping, film = 29.0, 0.05, 10.0
cell = (3 / (4 * PI * site_density * doping))**(1 / 3)
E_cell = relaxed_energy(np.geomspace(r, cell, 401), G, K, d).sum()
assert close(E_cell, free_surface_factor(cell) * E, 1e-3)
film_change = free_surface_factor(film / 2) - 1

# Finite strain: leading shift, then the values at the example misfit.
tiny = 0.002 * r
E_tiny = relaxed_energy(edges, G, K, tiny).sum()
finite = {}
for kind, sign in (("log", 1), ("green", -1)):
    E_kind = relaxed_energy(edges, G, K, tiny, measure=kind).sum()
    assert close(E_kind / E_tiny - 1, sign * tiny / (2 * r), 0.03)
    finite[kind] = relaxed_energy(edges, G, K, d, measure=kind).sum()

# Cubic anisotropy: trial-field upper bound and softest-shear lower bound.
c_prime_gpa, c44_gpa = 120.0, 70.0
cp, c44 = c_prime_gpa * GPA, c44_gpa * GPA


def cubic_shear_density(e):
    diagonal = np.diag(e)
    off = e[0, 1]**2 + e[0, 2]**2 + e[1, 2]**2
    return cp * (np.sum(diagonal**2) - np.sum(diagonal)**2 / 3) + 2 * c44 * off


cosines, weights = np.polynomial.legendre.leggauss(8)
average = 0.0
for c, weight in zip(cosines, weights):
    for phi in 2 * PI * np.arange(16) / 16:
        sine = np.sqrt(1 - c**2)
        normal = np.array([sine * np.cos(phi), sine * np.sin(phi), c])
        e = np.eye(3) - 3 * np.outer(normal, normal)
        average += weight / 2 / 16 * cubic_shear_density(e)
E_upper = 4 * PI * r * d**2 / 3 * average
G_average = (2 * cp + 3 * c44) / 5
assert close(E_upper, 8 * PI * G_average * r * d**2, 1e-10)
G_soft = min(cp, c44)
E_lower = 8 * PI * G_soft * r * d**2
rng = np.random.default_rng(1)
for _ in range(200):
    e = rng.normal(size=(3, 3))
    e = (e + e.T) / 2
    isotropic = G_soft * (np.sum(e**2) - np.trace(e)**2 / 3)
    assert cubic_shear_density(e) >= isotropic * (1 - 1e-12)

# Temperature, charged vacancy and choice of cavity radius.
T_use, T_anneal, softening = 300.0, 900.0, 1e-4
E_hot = E * (1 - softening * (T_anneal - T_use))
kT = const.k * T_anneal / EV
permittivity = 20.0
attraction = 2 * EV / (4 * PI * const.epsilon_0 * permittivity * r * 1e-9)
r_ion = 0.08
E_ion = 8 * PI * G * r_ion * d**2

print("INPUTS (rough values, yttrium-like dopant in hafnia)")
print(f"matrix shear modulus G = {G_gpa:.0f} GPa")
print(f"matrix bulk modulus K = {K_gpa:.0f} GPa")
print(f"cavity radius r = {r:.2f} nm")
print(f"wall displacement d = {d:.2f} nm")
print(f"conversion: 1 GPa = {GPA:.4f} eV/nm^3")
print("MAIN RESULT")
print(f"ratio d/r = {d / r:.4f}")
print(f"elastic energy, formula = {E:.4f} eV")
print(f"same energy per mole = {E * EV * const.N_A / 1000:.1f} kJ/mol")
print(f"elastic energy, direct minimisation = {E_min:.4f} eV")
print(f"minimisation with K three times larger = {E_other_K:.4f} eV")
print(f"radial strain at the wall = {-2 * d / r:.4f}")
print(f"tangential strain at the wall = {d / r:.4f}")
print(f"contact pressure, formula = {pressure / GPA:.2f} GPa")
print(f"contact pressure, from energy slope = {p_min / GPA:.2f} GPa")
print(f"radius holding half the energy = {r_half:.3f} nm")
print(f"energy fraction within 2r = {fraction_2r:.3f}")
print("NEGLECTED EFFECTS, EACH TAKEN ALONE")
print(f"dopant bulk modulus (rough) = {K_dopant_gpa:.0f} GPa")
print(f"compressible-dopant factor = {soft_factor:.3f}")
print(f"energy with compressible dopant = {soft_factor * E:.3f} eV")
print(f"cation site density (rough) = {site_density:.0f} per nm^3")
print(f"doped fraction of cation sites = {100 * doping:.0f} %")
print(f"radius of cell per dopant = {cell:.3f} nm")
print(f"free-cell factor = {free_surface_factor(cell):.3f}")
print(f"energy in free cell = {free_surface_factor(cell) * E:.3f} eV")
print(f"film thickness = {film:.0f} nm")
print(f"relative change, sphere of half thickness = {film_change:.2e}")
print(f"finite strain, logarithmic law = {finite['log']:.3f} eV")
print(f"finite strain, Green law = {finite['green']:.3f} eV")
print(f"cubic shear modulus c' (assumed) = {c_prime_gpa:.0f} GPa")
print(f"cubic shear modulus c44 (assumed) = {c44_gpa:.0f} GPa")
print(f"averaged shear modulus = {G_average / GPA:.1f} GPa")
print(f"anisotropic energy, lower bound = {E_lower:.3f} eV")
print(f"anisotropic energy, upper bound = {E_upper:.3f} eV")
print(f"temperature of use = {T_use:.0f} K")
print(f"anneal temperature = {T_anneal:.0f} K")
print(f"fractional softening of G (rough) = {softening:.1e} per K")
print(f"energy at anneal temperature = {E_hot:.3f} eV")
print(f"thermal energy kT at anneal = {kT:.4f} eV")
print(f"relative permittivity (rough) = {permittivity:.0f}")
print(f"dopant-vacancy attraction at r = {attraction:.3f} eV")
print(f"host-ion radius as cavity (rough) = {r_ion:.2f} nm")
print(f"ratio d/r for that cavity = {d / r_ion:.3f}")
print(f"small-d/r formula extrapolated to that cavity = {E_ion:.3f} eV")
print("checks complete")
```

Printed output:

```
INPUTS (rough values, yttrium-like dopant in hafnia)
matrix shear modulus G = 90 GPa
matrix bulk modulus K = 200 GPa
cavity radius r = 0.21 nm
wall displacement d = 0.02 nm
conversion: 1 GPa = 6.2415 eV/nm^3
MAIN RESULT
ratio d/r = 0.0952
elastic energy, formula = 1.1859 eV
same energy per mole = 114.4 kJ/mol
elastic energy, direct minimisation = 1.1859 eV
minimisation with K three times larger = 1.1859 eV
radial strain at the wall = -0.1905
tangential strain at the wall = 0.0952
contact pressure, formula = 34.29 GPa
contact pressure, from energy slope = 34.29 GPa
radius holding half the energy = 0.265 nm
energy fraction within 2r = 0.875
NEGLECTED EFFECTS, EACH TAKEN ALONE
dopant bulk modulus (rough) = 150 GPa
compressible-dopant factor = 0.556
energy with compressible dopant = 0.659 eV
cation site density (rough) = 29 per nm^3
doped fraction of cation sites = 5 %
radius of cell per dopant = 0.548 nm
free-cell factor = 0.913
energy in free cell = 1.083 eV
film thickness = 10 nm
relative change, sphere of half thickness = -1.19e-04
finite strain, logarithmic law = 1.241 eV
finite strain, Green law = 1.118 eV
cubic shear modulus c' (assumed) = 120 GPa
cubic shear modulus c44 (assumed) = 70 GPa
averaged shear modulus = 90.0 GPa
anisotropic energy, lower bound = 0.922 eV
anisotropic energy, upper bound = 1.186 eV
temperature of use = 300 K
anneal temperature = 900 K
fractional softening of G (rough) = 1.0e-04 per K
energy at anneal temperature = 1.115 eV
thermal energy kT at anneal = 0.0776 eV
relative permittivity (rough) = 20
dopant-vacancy attraction at r = 0.686 eV
host-ion radius as cavity (rough) = 0.08 nm
ratio d/r for that cavity = 0.250
small-d/r formula extrapolated to that cavity = 0.452 eV
checks complete
```
